# Why Unscreened Pseudopotentials Deviate from the Coulomb Tail Beyond rc: a program that tests the result

```python
"""Unscreened norm-conserving potentials of Li (LDA) beyond the core radius rc.

Result under test, for r >= rc and every angular momentum l (Hartree units):
    V_l(r) = -Zv/r - T(r) + X(r)
    T = integral_r^inf 4 pi s^2 n_c(s) (1/r - 1/s) ds     (core charge outside r)
    X = V_xc[n_c + n_v] - V_xc[n_v]                       (nonlinear xc remainder)
n_c, n_v: core and valence number densities; Zv: valence charge; P = r * R(r).
V_l is defined as (screened potential) - V_H[pseudo n_v] - V_xc[pseudo n_v].
The radial grid consists of Gauss-Lobatto spectral elements, with rc on an edge.
"""
import numpy as np
from numpy.polynomial import Polynomial, Legendre
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z, N_CORE = 3, 2
ZV = Z - N_CORE
ORDER = 16
edges = np.array([0, 0.4, 1.0, 1.8, 2.5, 3.2, 4.0, 6.0, 8.0, 12.0, 18.0, 27.0, 40.0])
RC_ELEMENT = 3
rc = edges[RC_ELEMENT]
k_rc = RC_ELEMENT * ORDER

# ---------- spectral-element grid ----------
leg = Legendre.basis(ORDER)
x_ref = np.concatenate(([-1.0], np.sort(leg.deriv().roots().real), [1.0]))
leg_x = leg(x_ref)
w_ref = 2 / (ORDER * (ORDER + 1) * leg_x**2)
gap = x_ref[:, None] - x_ref[None, :] + np.eye(ORDER + 1)
D_ref = leg_x[:, None] / leg_x[None, :] / gap
np.fill_diagonal(D_ref, 0.0)
np.fill_diagonal(D_ref, -D_ref.sum(axis=1))

size = ORDER * (len(edges) - 1) + 1
r = np.zeros(size)
weight = np.zeros(size)
weight_inside = np.zeros(size)          # quadrature weights for 0 < r < rc
stiffness = np.zeros((size, size))
for e in range(len(edges) - 1):
    nodes = slice(e * ORDER, (e + 1) * ORDER + 1)
    half = (edges[e + 1] - edges[e]) / 2
    r[nodes] = edges[e] + half * (x_ref + 1)
    weight[nodes] += half * w_ref
    if e < RC_ELEMENT:
        weight_inside[nodes] += half * w_ref
    stiffness[nodes, nodes] += D_ref.T @ (w_ref[:, None] * D_ref) / half
r_safe = r.copy()
r_safe[0] = r[1]                        # value at the origin is never used


def derivative(f):
    """Element-wise derivative; at an edge the right-hand element is used."""
    out = np.zeros(size)
    for e in range(len(edges) - 1):
        nodes = slice(e * ORDER, (e + 1) * ORDER + 1)
        out[nodes] = D_ref @ f[nodes] * 2 / (edges[e + 1] - edges[e])
    return out


def second_derivative(f):
    out = np.zeros(size)
    for e in range(len(edges) - 1):
        nodes = slice(e * ORDER, (e + 1) * ORDER + 1)
        out[nodes] = D_ref @ (D_ref @ f[nodes]) * (2 / (edges[e + 1] - edges[e]))**2
    return out


def levels(potential, l):
    """Lowest two radial states of -1/2 d2/dr2 + l(l+1)/(2r^2) + potential."""
    inner = slice(1, size - 1)
    root = np.sqrt(weight[inner])
    h = 0.5 * stiffness[inner, inner] / root[:, None] / root[None, :]
    h = h + np.diag(potential[inner] + l * (l + 1) / (2 * r[inner]**2))
    energy, vec = eigh(h)
    orbitals = np.zeros((2, size))
    orbitals[:, inner] = (vec[:, :2] / root[:, None]).T
    return energy[:2], orbitals


def hartree(density):
    """Solve -(r V_H)'' = 4 pi r n with the total charge at the outer edge."""
    charge = np.sum(weight * 4 * np.pi * r**2 * density)
    inner = slice(1, size - 1)
    rhs = weight[inner] * 4 * np.pi * r[inner] * density[inner]
    rhs = rhs - stiffness[inner, -1] * charge
    u = np.zeros(size)
    u[inner] = np.linalg.solve(stiffness[inner, inner], rhs)
    u[-1] = charge
    return u / r_safe


def v_xc(density):
    rho = np.array(density, dtype=float, copy=True)
    return np.asarray(libxc.eval_xc("lda,vwn", rho, spin=0)[1][0]).ravel()


def density_of(orbital, occupation):
    return occupation * orbital**2 / (4 * np.pi * r_safe**2)


def scf(external, occupation):
    """external[l]: potential felt by l; occupation[(l, k)]: electrons in level k."""
    screening = np.zeros(size)
    near = r < 15
    for _ in range(500):
        solved = [levels(external[l] + screening, l) for l in (0, 1)]
        density = sum(density_of(solved[l][1][k], f)
                      for (l, k), f in occupation.items())
        new = hartree(density) + v_xc(density)
        change = np.max(np.abs(new - screening)[near])
        if change < 1e-9:
            break
        screening = screening + 0.4 * (new - screening)
    assert change < 1e-9, "self-consistency not reached"
    energy = {key: solved[key[0]][0][key[1]] for key in occupation}
    orbital = {}
    for l, k in occupation:
        p = solved[l][1][k]
        orbital[(l, k)] = p * np.sign(p[k_rc])
    return energy, orbital, screening


def pseudize(orbital, energy, l, v_all_electron, norm_factor=1.0):
    """P = r^(l+1) exp(p) inside rc, p even; norm_factor = 1 conserves the norm."""
    right = slice(k_rc, k_rc + ORDER + 1)
    scale = 2 / (edges[RC_ELEMENT + 1] - rc)
    log_part = np.log(orbital[right] / r[right]**(l + 1))
    target = []
    for _ in range(4):
        target.append(log_part[0])
        log_part = D_ref @ log_part * scale
    x = Polynomial([1.0, 0.0, -1 / rc**2])
    matrix = [[(x**k).deriv(m)(rc) if m else (x**k)(rc) for k in range(4)]
              for m in range(4)]
    coef = np.linalg.solve(np.array(matrix), np.array(target))
    base = sum(c * x**k for k, c in enumerate(coef))
    ri, wi = r[:k_rc + 1], weight_inside[:k_rc + 1]
    norm = np.sum(weight_inside * orbital**2) * norm_factor

    def mismatch(t):
        trial = ri**(l + 1) * np.exp((base + t * x**4)(ri))
        return np.log(np.sum(wi * trial**2) / norm)

    p = base + brentq(mismatch, -40, 40, xtol=1e-13) * x**4
    slope = p.deriv()
    pseudo, screened = orbital.copy(), v_all_electron.copy()
    pseudo[:k_rc + 1] = ri**(l + 1) * np.exp(p(ri))
    screened[:k_rc + 1] = (energy + (l + 1) * Polynomial(slope.coef[1:])(ri)
                           + 0.5 * (slope.deriv()(ri) + slope(ri)**2))
    return pseudo, screened


def invert(orbital, energy, l, mask):
    """Potential recovered from an orbital through its radial equation."""
    curvature = second_derivative(orbital)
    return (energy - l * (l + 1) / (2 * r[mask]**2)
            + curvature[mask] / (2 * orbital[mask]))


def core_tail(n_core, i):
    """T at the element edge with node index i, by direct quadrature."""
    s = slice(i + 1, size)
    return np.sum(weight[s] * 4 * np.pi * r[s]**2 * n_core[s] * (1 / r[i] - 1 / r[s]))


# ---------- solver check on hydrogen-like levels ----------
bare = -Z / r_safe
assert np.allclose(levels(bare, 0)[0], [-Z**2 / 2, -Z**2 / 8], atol=1e-7)
assert abs(levels(bare, 1)[0][0] + Z**2 / 8) < 1e-7

# ---------- all-electron Li, 1s2 2s1, and its pseudopotentials ----------
S1, S2, P2 = (0, 0), (0, 1), (1, 0)
eps, orb, screening = scf([bare, bare], {S1: 2, S2: 1, P2: 0})
v_ae = bare + screening
n_c, n_v = density_of(orb[S1], 2), density_of(orb[S2], 1)
ps_s, scr_s = pseudize(orb[S2], eps[S2], 0, v_ae)
ps_p, scr_p = pseudize(orb[P2], eps[P2], 1, v_ae)
n_ps = density_of(ps_s, 1)
removed = hartree(n_ps) + v_xc(n_ps)
ion_s, ion_p = scr_s - removed, scr_p - removed

# The unscreened potentials must reproduce the atom in a fresh self-consistent run.
eps_ps, _, _ = scf([ion_s, ion_p], {(0, 0): 1, (1, 0): 0})
assert abs(eps_ps[(0, 0)] - eps[S2]) < 1e-6
assert abs(eps_ps[(1, 0)] - eps[P2]) < 1e-6

# ---------- differences beyond rc, from separate inversions ----------
outer = (r >= rc) & (r <= 6.0)
inv_s = invert(ps_s, eps[S2], 0, outer)
inv_p = invert(ps_p, eps[P2], 1, outer)
max_difference = np.max(np.abs(inv_s - inv_p))
assert max_difference < 1e-6
inside = (r > 0) & (r < rc)
assert np.max(np.abs(ion_s - ion_p)[inside]) > 0.1

# ---------- tail formula against the definition ----------
sample = np.array([3, 4, 5, 6]) * ORDER
T = np.array([core_tail(n_c, i) for i in sample])
X = (v_xc(n_c + n_v) - v_xc(n_v))[sample]
formula = X - T
def_s = invert(ps_s, eps[S2], 0, sample) - removed[sample] + ZV / r[sample]
def_p = invert(ps_p, eps[P2], 1, sample) - removed[sample] + ZV / r[sample]
error = max(np.max(np.abs(def_s - formula)), np.max(np.abs(def_p - formula)))
assert error < 1e-6
assert np.all(X < 0) and np.all(T > 0) and np.all(-X > T)

# Full-core nonlinear correction: only the electrostatic part may remain.
corrected = (invert(ps_s, eps[S2], 0, sample) + ZV / r[sample]
             - (hartree(n_ps) + v_xc(n_ps + n_c))[sample])
assert np.max(np.abs(corrected + T)) < 1e-6

# A linear functional would leave V_xc[n_c]; the real remainder is smaller.
xc_core_alone = v_xc(n_c)[sample]
assert np.all(np.abs(X) < np.abs(xc_core_alone))

# ---------- thin-tail estimates at r = 4 and growth of X/T ----------
step = 1e-3
slope_xc = (v_xc(n_v * (1 + step)) - v_xc(n_v * (1 - step)))[sample] \
    / (2 * step * n_v[sample])
X_linear = slope_xc * n_c[sample]
assert abs(X_linear[-1] / X[-1] - 1) < 0.01
i4, i8 = 6 * ORDER, 8 * ORDER
decay = -0.5 * derivative(r * n_c)[i4] / (r * n_c)[i4]
T_estimate = np.pi * n_c[i4] / decay**2
assert abs(T_estimate / T[-1] - 1) < 0.10
ratio4 = -X[-1] / T[-1]
ratio8 = -(v_xc(n_c + n_v) - v_xc(n_v))[i8] / core_tail(n_c, i8)
assert ratio8 > ratio4

# ---------- broken norm conservation gives a Coulomb error ----------
norm_in = np.sum(weight_inside * orb[S2]**2)
bad_s, _ = pseudize(orb[S2], eps[S2], 0, v_ae, norm_factor=0.5)
charge_error = np.sum(weight * (bad_s**2 - orb[S2]**2))
bad_shift = -(hartree(density_of(bad_s, 1)) - hartree(n_ps))[sample]
assert np.max(np.abs(bad_shift + charge_error / r[sample])) < 1e-7
assert abs(bad_shift[0]) > 1e-3

# ---------- p potential from another configuration, 1s2 2p1 ----------
eps_b, orb_b, screening_b = scf([bare, bare], {S1: 2, S2: 0, P2: 1})
n_c_b, n_v_b = density_of(orb_b[S1], 2), density_of(orb_b[P2], 1)
ps_b, _ = pseudize(orb_b[P2], eps_b[P2], 1, bare + screening_b)
n_ps_b = density_of(ps_b, 1)
def_b = (invert(ps_b, eps_b[P2], 1, sample) + ZV / r[sample]
         - (hartree(n_ps_b) + v_xc(n_ps_b))[sample])
formula_b = ((v_xc(n_c_b + n_v_b) - v_xc(n_v_b))[sample]
             - np.array([core_tail(n_c_b, i) for i in sample]))
mixed = def_s - def_b
assert np.max(np.abs(mixed - (formula - formula_b))) < 2e-6
assert np.max(np.abs(mixed)) > 1e-4


# ---------- Fock exchange with the 1s core as an equivalent local potential ----------
def fock_core(orbital, l, i):
    small, large = np.minimum(r, r[i]), np.maximum(r, r[i])
    integral = np.sum(weight * orb[S1] * orbital * small**l / large**(l + 1))
    return -orb[S1][i] * integral / ((2 * l + 1) * orbital[i])


fock_s = np.array([fock_core(orb[S2], 0, i) for i in sample])
fock_p = np.array([fock_core(orb[P2], 1, i) for i in sample])
assert abs(fock_s[0] - fock_p[0]) > 1e-3

# ---------- output ----------
core_outside = N_CORE - np.sum(weight_inside * 4 * np.pi * r**2 * n_c)
print("Li atom, LDA (Slater exchange + VWN), spin-unpolarized")
print(f"Z = {Z}, core electrons = {N_CORE}, Zv = {ZV}, rc = {rc:.1f} bohr")
print(f"all-electron levels 1s, 2s, 2p (Ha): {eps[S1]:.6f} {eps[S2]:.6f} {eps[P2]:.6f}")
print(f"pseudo-atom levels 2s, 2p (Ha): {eps_ps[(0, 0)]:.6f} {eps_ps[(1, 0)]:.6f}")
print(f"core charge outside rc (electrons): {core_outside:.5f}")
print(f"2s norm inside rc (electrons): {norm_in:.5f}")
print("r (bohr) | n_c (bohr^-3) | n_v (bohr^-3)")
for j, i in enumerate(sample):
    print(f"{r[i]:.1f} | {n_c[i]:.3e} | {n_v[i]:.3e}")
print("r (bohr) | -T | X | X-T | V_s+Zv/r | V_p+Zv/r   (all mHa)")
for j, i in enumerate(sample):
    print(f"{r[i]:.1f} | {-1e3*T[j]:.4f} | {1e3*X[j]:.4f} | {1e3*formula[j]:.4f}"
          f" | {1e3*def_s[j]:.4f} | {1e3*def_p[j]:.4f}")
print(f"-Zv/r at rc (Ha): {-ZV/rc:.6f}")
print(f"total deviation at rc (meV): {1e3*HARTREE_EV*formula[0]:.2f}")
print(f"largest formula-definition mismatch (Ha): {error:.1e}")
print(f"largest |V_s-V_p|, rc to 6 bohr (Ha): {max_difference:.1e}")
print(f"V_s-V_p at r = {r[2*ORDER]:.1f} bohr (Ha): {(ion_s-ion_p)[2*ORDER]:.4f}")
print(f"V_s-V_p at r = {r[ORDER]:.1f} bohr (Ha): {(ion_s-ion_p)[ORDER]:.4f}")
print("r (bohr) | V_xc[n_c] alone | linearized X | core-corrected deviation   (mHa)")
for j, i in enumerate(sample):
    print(f"{r[i]:.1f} | {1e3*xc_core_alone[j]:.4f} | {1e3*X_linear[j]:.4f}"
          f" | {1e3*corrected[j]:.4f}")
print(f"decay constant lambda at 4 bohr (bohr^-1): {decay:.4f}")
print(f"T at 4 bohr, estimate and quadrature (mHa): {1e3*T_estimate:.5f} {1e3*T[-1]:.5f}")
print(f"|X|/T at 4 and 8 bohr: {ratio4:.1f} {ratio8:.1f}")
print(f"halved inner norm: charge error (electrons) {charge_error:.5f}")
print(f"halved inner norm: shift of V_s at rc (mHa) {1e3*bad_shift[0]:.3f}")
print("r (bohr) | V_s(2s1)-V_p(2p1) | Fock core exchange s | same, p   (mHa)")
for j, i in enumerate(sample):
    print(f"{r[i]:.1f} | {1e3*mixed[j]:.4f} | {1e3*fock_s[j]:.4f} | {1e3*fock_p[j]:.4f}")
print("all assertions hold")
```

It prints:

```
Li atom, LDA (Slater exchange + VWN), spin-unpolarized
Z = 3, core electrons = 2, Zv = 1, rc = 1.8 bohr
all-electron levels 1s, 2s, 2p (Ha): -1.878564 -0.105540 -0.041353
pseudo-atom levels 2s, 2p (Ha): -0.105540 -0.041353
core charge outside rc (electrons): 0.01667
2s norm inside rc (electrons): 0.06533
r (bohr) | n_c (bohr^-3) | n_v (bohr^-3)
1.8 | 1.439e-03 | 3.284e-03
2.5 | 6.301e-05 | 3.008e-03
3.2 | 3.022e-06 | 2.050e-03
4.0 | 1.003e-07 | 1.132e-03
r (bohr) | -T | X | X-T | V_s+Zv/r | V_p+Zv/r   (all mHa)
1.8 | -1.1303 | -21.1286 | -22.2590 | -22.2590 | -22.2590
2.5 | -0.0498 | -1.1128 | -1.1626 | -1.1626 | -1.1626
3.2 | -0.0024 | -0.0701 | -0.0725 | -0.0725 | -0.0725
4.0 | -0.0001 | -0.0035 | -0.0036 | -0.0036 | -0.0036
-Zv/r at rc (Ha): -0.555556
total deviation at rc (meV): -605.70
largest formula-definition mismatch (Ha): 4.1e-10
largest |V_s-V_p|, rc to 6 bohr (Ha): 7.3e-11
V_s-V_p at r = 1.0 bohr (Ha): 1.8286
V_s-V_p at r = 0.4 bohr (Ha): 2.0953
r (bohr) | V_xc[n_c] alone | linearized X | core-corrected deviation   (mHa)
1.8 | -142.9223 | -24.0837 | -1.1303
2.5 | -56.1544 | -1.1209 | -0.0498
3.2 | -22.4086 | -0.0702 | -0.0024
4.0 | -7.7765 | -0.0035 | -0.0001
decay constant lambda at 4 bohr (bohr^-1): 1.9873
T at 4 bohr, estimate and quadrature (mHa): 0.00008 0.00008
|X|/T at 4 and 8 bohr: 44.1 631.5
halved inner norm: charge error (electrons) -0.03266
halved inner norm: shift of V_s at rc (mHa) 18.146
r (bohr) | V_s(2s1)-V_p(2p1) | Fock core exchange s | same, p   (mHa)
1.8 | 4.3447 | 2.4003 | -9.7988
2.5 | 0.3629 | 0.0864 | -1.3619
3.2 | 0.0148 | 0.0038 | -0.2186
4.0 | 0.0001 | 0.0001 | -0.0314
all assertions hold
```
